# Wagner growth of magnetite and its steepest oxygen-potential gradient

**Question**

I am trying to calculate the growth of a compact magnetite layer near 1200 °C. Its inner face is at oxygen pressure $p_1$ and its outer face at $p_2>p_1$. The iron diffusivity I have been given is

$$
D=D_Va^{2/3}+D_Ia^{-2/3},\qquad a=\frac{p}{1\ \mathrm{bar}},
$$

where the first term comes from vacancies and the second from interstitials.

I know that Wagner's theory integrates the diffusivity over the logarithm of oxygen pressure, but I cannot get the prefactor for $\mathrm{Fe_3O_4}$ with confidence. I am also stuck on the profile. My guess was that the oxygen potential must be steepest at the outer face, because nearly all of the pressure rise is there. Yet $D$ has a minimum somewhere in the middle. Which consideration wins?

My rough inputs are $D_V=4\times10^{-6}$ cm²/s, $D_I=1.5\times10^{-14}$ cm²/s, $p_1=10^{-9}$ bar, $p_2=10^{-3}$ bar, $T=1473$ K and a layer 100 µm thick. Does it matter if the substrate is wüstite rather than something that simply supplies iron?

**Answer**

The minimum of $D$ wins for the oxygen *potential*. The oxygen *pressure* is a different profile: it is indeed steepest at the outer face, but for your inputs its rise is not concentrated there. The substrate matters too: it changes the growth rate by a large factor, although the potential profile stays the same for the same thickness and face pressures, within the approximations below.

**What is assumed**

Let $x$ run from the inner face, $x=0$, to the outer face, $x=X$. Take local equilibrium, an immobile oxygen lattice, fast electrons, dilute defects, and no cracks or short-circuit paths. The iron flux is quasi-steady: the defect content stored in the layer changes too little to alter the flux appreciably across it. Here $D$ is the component self-diffusivity of iron. A tracer diffusivity needs a correction, discussed at the end.

**Where the exponents come from**

Adding oxygen to magnetite makes new lattice and therefore new cation sites. With no extra iron to fill them, they are vacancies. One vacancy is made by

$$
\tfrac23\mathrm{O_2}+\tfrac83\mathrm{Fe^{2+}}
\rightleftharpoons
\tfrac43\mathrm{O^{2-}}+\tfrac83\mathrm{Fe^{3+}}+V .
$$

The $4/3$ oxygen ions form one third of a formula unit, which has exactly one cation site: the vacancy. The charge is $+16/3$ on both sides.

If $v$ is the number of vacancies per formula unit, charge and site balance give $1-3v$ ferrous and $2+2v$ ferric ions. Mass action with ideal mixing then reads

$$
v\left(\frac{2+2v}{1-3v}\right)^{8/3}\propto a^{2/3}.
$$

For small $v$ the bracket is constant, so $v\propto a^{2/3}$. Moving an iron ion from a regular site to an interstice creates a vacancy and an interstitial. In the dilute regime the product of their contents is therefore constant at fixed temperature, and the interstitial content varies as $a^{-2/3}$. If the defect mobilities do not depend on $a$, the two terms of $D$ follow.

As a separate check, I made the free energy of an ideal mixture of these ions and defects stationary at fixed iron content. In a dilute range it gave exponents of 0.6666 and $-0.6666$.

**From chemical potential to growth rate**

Write $u=\ln a$. Near the composition $\mathrm{Fe_3O_4}$, the Gibbs–Duhem relation at fixed temperature and total pressure is

$$
3\,d\mu_{\rm Fe}+4\,d\mu_{\rm O}=0 .
$$

One oxygen atom is half a molecule, so $d\mu_{\rm O}=\tfrac12RT\,du$. Hence

$$
d\mu_{\rm Fe}=-\frac43\cdot\frac12RT\,du=-\frac23RT\,du .
$$

Iron moves as ions, driven by the gradient of their electrochemical potential. Electrons compensate the charge. Because they are very mobile, they need almost no gradient of their own electrochemical potential, and the driving force on the ions reduces to the gradient of $\mu_{\rm Fe}$ for neutral iron. With $c$ the molar concentration of iron, the outward flux is

$$
j=-\frac{cD}{RT}\frac{d\mu_{\rm Fe}}{dx}
=\frac23cD\frac{du}{dx}.
$$

The two minus signs cancel: oxygen potential rises outward, iron potential falls outward, and iron flows outward.

In the quasi-steady state $j$ does not depend on $x$. Integrating across the layer gives

$$
jX=\frac23c\int_{u_1}^{u_2}D\,du .
$$

Suppose first that the substrate supplies iron and all new oxide forms at the outer face. If $V_m$ is the volume per mole of $\mathrm{Fe_3O_4}$, one mole of arriving iron makes a volume $V_m/3$. Since $c=3/V_m$, the thickness grows at $dX/dt=j/c$. Therefore

$$
X\frac{dX}{dt}=K,\qquad
K=\frac23\int_{u_1}^{u_2}D\,du .
$$

For constant face pressures and zero initial thickness, $X^2=2Kt$. Some definitions of the parabolic constant absorb the factor 2; here it remains outside $K$.

Now insert $D=D_Ve^{2u/3}+D_Ie^{-2u/3}$. The integral of $e^{2u/3}$ is $\tfrac32e^{2u/3}$, and that of $e^{-2u/3}$ is $-\tfrac32e^{-2u/3}$. Both factors $\tfrac32$ cancel the prefactor $\tfrac23$:

$$
K=D_V\left(a_2^{2/3}-a_1^{2/3}\right)
+D_I\left(a_1^{-2/3}-a_2^{-2/3}\right).
$$

Both brackets are positive. Vacancies are more numerous outside and diffuse inward; interstitials are more numerous inside and diffuse outward. Both movements carry iron outward, so the contributions add.

**The potential profile**

The same integral suggests the variable

$$
W=D_Va^{2/3}-D_Ia^{-2/3}.
$$

Differentiating it gives $dW/du=\tfrac23D$. The flux equation becomes $j=c\,dW/dx$, so constant flux means that $W$ is linear in position. With $\xi=x/X$ and $W_1=W(a_1)$,

$$
W=W_1+K\xi .
$$

The two terms in $D$ have the fixed product $D_VD_I$. For any two numbers, $(A+B)^2=(A-B)^2+4AB$, so

$$
D=\sqrt{W^2+D_m^2},\qquad D_m=2\sqrt{D_VD_I}.
$$

From $dW/d\xi=K$ and $dW/du=\tfrac23D$, the gradient is

$$
\frac{du}{d\xi}=\frac{3K}{2D}
=\frac{3K}{2\sqrt{(W_1+K\xi)^2+D_m^2}} .
$$

It is largest where $D$ is smallest. The same flux must pass every plane, so a plane with slow diffusion needs a large driving force.

The minimum of $D$ is at $W=0$, where vacancies and interstitials contribute equally to the diffusivity:

$$
D_Va_*^{2/3}=D_Ia_*^{-2/3}
\quad\Longrightarrow\quad
a_*=\left(\frac{D_I}{D_V}\right)^{3/4}.
$$

If $a_1<a_*<a_2$, its position follows from $W_1+K\xi_*=0$:

$$
\xi_*=\frac{D_Ia_1^{-2/3}-D_Va_1^{2/3}}{K}.
$$

The oxygen potential is $\mu_{\rm O_2}=RTu$ plus a constant, so its peak gradient is

$$
\left(\frac{d\mu_{\rm O_2}}{dx}\right)_{\max}
=\frac{3RT}{2X}\frac{K}{D_m}.
$$

**When the steepest point is at a face**

The interior formula applies only if $a_*$ lies between the face values. There are two other cases.

- If $a_1\ge a_*$, then $D$ increases from the inner face outward, and the potential is steepest at the inner face. The limit $D_I\to0$ at fixed face pressures belongs here. Then $K=D_V(a_2^{2/3}-a_1^{2/3})$, and $a^{2/3}$ is linear in position.
- If $a_2\le a_*$, then $D$ decreases all the way outward, and the potential is steepest at the outer face. The limit $D_V\to0$ belongs here. Then $K=D_I(a_1^{-2/3}-a_2^{-2/3})$, and $a^{-2/3}$ is linear in position.

At a face, the peak gradient is $3RTK/(2DX)$ with the value of $D$ at that face. I also solved the flux equation numerically without using the linear law for $W$. For your pressures, the maximum was at the interior point. For a range from $u_*+1$ to $u_*+5$, with $u_*=\ln a_*$, it moved to the inner face; for $u_*-5$ to $u_*-1$, it moved to the outer face.

**Why the pressure profile looks different**

Pressure and potential gradients are related by $dp/dx=p\,du/dx$. Since $du/dx\propto1/D$, the pressure gradient is proportional to $a/D$. Its logarithmic slope is

$$
\frac{d}{du}\ln\frac aD
=1-\frac1D\frac{dD}{du}
=1-\frac23\frac WD .
$$

Because $D$ is the sum of two positive terms and $W$ is their difference, $|W/D|<1$. The slope therefore exceeds $1/3$. In this model the pressure gradient rises all the way to the outer face, even while the potential gradient is falling. A pressure profile on a linear scale hides the steep potential step, because that step occurs at very low pressure.

Steepest at the outer face does not mean confined to it. For your inputs, well outside the minimum of $D$ the interstitial term is negligible, so $W\approx D_Va^{2/3}$ and $a^{2/3}$ is nearly linear in position. With the value of $K$ found below, $a^{2/3}$ at $\xi=0.9$ is 0.86 of its outer value, and $0.86^{3/2}\approx0.80$. The outer tenth of the layer therefore carries only about 20% of the pressure rise.

**Your numbers**

The chosen pressures make the powers simple: $a_1^{2/3}=10^{-6}$ and $a_2^{2/3}=10^{-2}$. In cm²/s,

$$
\begin{aligned}
K&=4\times10^{-6}(10^{-2}-10^{-6})\\
&\quad+1.5\times10^{-14}(10^6-10^2)\\
&=5.50\times10^{-8}.
\end{aligned}
$$

This is 5.50 µm²/s. Vacancies provide 73% of it. Direct quadrature and the numerical solution of the flux equation give the same $K$.

The minimum diffusivity is

$$
D_m=2\sqrt{(4\times10^{-6})(1.5\times10^{-14})}
=4.90\times10^{-10}\ \mathrm{cm^2/s},
$$

at $p_*=4.8\times10^{-7}$ bar. At the inner and outer faces $D$ is $1.5\times10^{-8}$ and $4.0\times10^{-8}$ cm²/s. The steepest point is at

$$
\xi_*=\frac{1.5\times10^{-8}-4\times10^{-12}}
{5.50\times10^{-8}}=0.273,
$$

or 27 µm from the inner face. The oxygen-potential gradient there is

$$
\begin{aligned}
\left(\frac{d\mu_{\rm O_2}}{dx}\right)_{\max}
&=\frac{3RT}{2(100\ \mu\mathrm m)}
\frac{5.50\times10^{-8}}{4.90\times10^{-10}}\\
&=20.6\ \mathrm{kJ\,mol^{-1}\,\mu m^{-1}} .
\end{aligned}
$$

The mean is $RT(u_2-u_1)/X=1.69$ kJ mol⁻¹ µm⁻¹, so the peak is 12 times the mean.

The steep region is also thin. The gradient exceeds half its peak while $D<2D_m$, which means $|W|<\sqrt3D_m$. Since $W$ changes by $K$ across the layer, this band occupies

$$
\Delta\xi=\frac{2\sqrt3D_m}{K}=0.031 .
$$

Thus it is about 3 µm thick. To find its potential drop, add the definitions of $D$ and $W$: $a^{2/3}=(D+W)/(2D_V)$. Between the two edges of the band,

$$
\Delta u=\frac32\ln\frac{2+\sqrt3}{2-\sqrt3}=3.95 .
$$

The whole layer has $u_2-u_1=\ln10^6=13.8$. Therefore 3.1% of the thickness carries 29% of the potential drop. Both expressions require the whole band to lie inside the layer, as it does here.

This also explains why the low minimum does not make $K$ small. The integral for $K$ is taken over potential, not thickness, and is dominated by the two ends of the potential range, where $D$ is large. The layer adjusts by giving the slow range of potentials very little thickness.

For an iron-supplying substrate, 100 µm takes

$$
t=\frac{X^2}{2K}
=\frac{(10^{-2}\ \mathrm{cm})^2}
{2(5.50\times10^{-8}\ \mathrm{cm^2/s})}
=909\ \mathrm s .
$$

**What wüstite changes**

Now let the substrate be uniform wüstite, $\mathrm{Fe}_{1-y}\mathrm O$, already saturated with respect to magnetite and receiving no iron from metal below. Iron leaving it converts it to magnetite:

$$
4\,\mathrm{Fe}_{1-y}\mathrm O
\rightarrow\mathrm{Fe_3O_4}+(1-4y)\mathrm{Fe}.
$$

Here Fe on the right means iron that enters the outward flux, not precipitated metal. Each mole transported makes $1/(1-4y)$ mole of magnetite at the inner face and another $1/3$ mole at the outer face. The total relative to $1/3$ is

$$
g=\frac{1/3+1/(1-4y)}{1/3}
=1+\frac3{1-4y},\qquad y<\frac14 .
$$

The growth law becomes $X\,dX/dt=gK$. For a rough $y=0.12$, $g=1+3/0.52=6.77$, so the growth constant is $3.72\times10^{-7}$ cm²/s and 100 µm takes 134 s. A calculation with two moving faces, using separate iron balances and no stored defects, reproduces this constant. The result is sensitive to $y$: $y=0.13$ gives $g=7.25$ and 125 s, and $y=0.138$ gives $g\approx7.7$ and 118 s, so take $y$ from the phase boundary at your temperature.

These numbers keep your rounded $p_1=10^{-9}$ bar. Strictly, saturated wüstite in local equilibrium fixes $p_1$ at the wüstite–magnetite equilibrium pressure, which is roughly $5\times10^{-10}$ bar at 1473 K. With that value $K$ rises to about $6.4\times10^{-8}$ cm²/s, the time for 100 µm falls to about 116 s, and the steepest point moves to $\xi_*\approx0.37$. Thermodynamic data sets differ on this pressure; one that gives $8.5\times10^{-10}$ bar leads to $K\approx5.7\times10^{-8}$ cm²/s, about 130 s and $\xi_*\approx0.30$.

At the same thickness and face pressures, the quasi-steady flux and potential profile are unchanged. The layer grows faster because the same flux makes oxide at both faces.

**How far to trust this for a real scale**

The parameters are meant to lie in the regime of magnetite near 1200 °C, but they are rough values, not a fit to a specimen. Pure iron at this temperature forms wüstite between metal and magnetite. If metal remains, the growth of the two oxides is coupled, and neither growth time above should be used unchanged. An iron-supplying substrate that holds $p_1$ fixed is an idealization. At $p_1=10^{-9}$ bar it needs an iron activity near 0.02 at the interface, and an alloy keeps that value without depletion only if its own diffusivity far exceeds $K$. Solid alloys at this temperature, with diffusivities of roughly $10^{-11}$–$10^{-9}$ cm²/s, fall well short, so iron supply from the alloy would then limit the growth. If hematite covers the outer face, its reaction with arriving iron also changes the growth balance.

The largest numerical uncertainties I estimated come from the inputs. In each comparison the other inputs stay fixed:

- If your diffusivities are tracer values, divide each term by its correlation factor. With assumed factors of 0.5 for vacancies and 1 for interstitials, $K$ rises to $9.5\times10^{-8}$ cm²/s and $\xi_*$ falls to 0.16. The position depends only on the ratio of the two factors, and a factor of 1 holds only for direct interstitial jumps. With both factors equal to 0.5, $K$ is $1.1\times10^{-7}$ cm²/s and $\xi_*$ stays at 0.27; if the interstitial factor is the smaller one, $\xi_*$ moves outward.
- Doubling the outer pressure raises $K$ to $7.8\times10^{-8}$ cm²/s and moves $\xi_*$ to 0.19. Treat this only as a test of sensitivity: the magnetite–hematite boundary at 1473 K lies at roughly $1$–$2\times10^{-3}$ bar, so at the doubled pressure hematite may cover the outer face.

The dilute law is less serious here, but not negligible. Suppose it predicts 0.025 vacancies per formula unit at the outer face. The full mass-action relation gives 0.020 and lowers $K$ by about 8%. With the dilute vacancy law retained, including stored vacancies and the resulting interface compositions changes the growth constant by $+0.5\%$ for the iron-supplying substrate and $-0.4\%$ for wüstite.

Two other approximations matter little for the assumed values. Oxygen diffusion adds $\tfrac12D_{\rm O}$ to the integrand $\tfrac23D$, because each mole of oxygen makes a quarter mole of magnetite. With $D_{\rm O}=10^{-12}$ cm²/s, $K$ rises by 0.01% and the peak gradient falls by 0.1%. With an electronic conductivity of 200 S/cm and a molar volume of 45 cm³/mol, ions with the mean charge number $8/3$ carry at most about 0.007% of the conductivity at any point in the layer. A charge number of 3 together with the tracer correction above would raise this to about 0.02%. Either value supports the fast-electron approximation.

I have not estimated grain-boundary transport, pores or cracks. The parabolic law also fails for a sufficiently thin layer: it predicts a rate proportional to $1/X$, which a surface reaction or the gas supply cannot sustain as $X\to0$.

The numerical output below lists the values to more digits. There, $s=\tfrac23(u-u_*)$ is a scaled distance from the diffusivity minimum, related to the variable above by $W=D_m\sinh s$.

## Computed values

```
Temperature: 1473 K
D_V: 4e-06 cm2/s
D_I: 1.5e-14 cm2/s
Inner oxygen pressure: 1e-09 bar
Outer oxygen pressure: 0.001 bar
Layer thickness: 100 um
Vacancy exponent from free energy: 0.66657
Interstitial exponent from free energy: -0.66658
Iron potential slope d(mu_Fe/RT)/du: -0.66666
D at inner face: 1.5004e-08 cm2/s
D at outer face: 4.0002e-08 cm2/s
Minimum D: 4.899e-10 cm2/s
Pressure at minimum D: 4.7921e-07 bar
s at inner face: -4.1148
s at outer face: 5.0956
K from formula: 5.49945e-08 cm2/s
K from quadrature: 5.49945e-08 cm2/s
K from shooting: 5.49945e-08 cm2/s
K converted: 5.4995 um2/s
Vacancy share of K: 72.727 %
Steepest position x/X, formula: 0.27268
Steepest position x/X, shooting: 0.27263
Steepest position from inner face: 27.268 um
Peak O2 potential gradient: 20.623 kJ/mol/um
Mean O2 potential gradient: 1.692 kJ/mol/um
Peak/mean gradient: 12.188
Half-peak band, share of thickness: 3.0859 %
Half-peak band, share of potential drop: 28.597 %
Time to thickness, iron-fed: 909.18 s
Wustite iron deficit y: 0.12
Growth factor g on wustite: 6.7692
k on wustite, g*K: 3.7227e-07 cm2/s
k on wustite, moving-boundary solution: 3.7227e-07 cm2/s
Time to thickness on wustite: 134.31 s
Assumed dilute-law vacancies at outer face: 0.025 per Fe3O4
Non-dilute vacancies there: 0.020087 per Fe3O4
Non-dilute change of K: -7.85 %
Defect storage change of k, iron-fed: 0.462 %
Defect storage change of k, wustite: -0.378 %
Assumed vacancy correlation factor: 0.5
Assumed interstitial correlation factor: 1
K if inputs are tracer values: 9.4991e-08 cm2/s
Steepest x/X if inputs are tracer values: 0.15783
Assumed oxygen diffusivity: 1e-12 cm2/s
Oxygen diffusion change of K: 0.0126 %
Oxygen diffusion change of peak: -0.14 %
Assumed electronic conductivity: 200 S/cm
Assumed molar volume: 45 cm3/mol
Largest ionic conductivity: 0.0144 S/cm
Largest ionic share of conduction: 0.00721 %
K with outer pressure doubled: 7.8491e-08 cm2/s
Steepest x/X with outer pressure doubled: 0.19105
```
